# Mollified impulse method and its filter function

## Statement

Let $H=\tfrac12 p^{T}m^{-1}p+V_f(q)+V_s(q)$ have a constant mass matrix $m$, a fast potential $V_f$ and a slow potential $V_s$, with slow force $F_s=-\nabla V_s$. Let $Q(t;q)$ be the position at time $t$ under the fast part $\tfrac12 p^{T}m^{-1}p+V_f$, started at $q$ with zero momentum. For an outer step $\tau$ define the averaged position

$$A(q)=\frac{1}{2a}\int_{-a}^{a}Q(t;q)\,dt,$$

with $a=\tau/2$ for the short average and $a=\tau$ for the long average. One step of the mollified impulse method is a half kick, the exact fast flow over $\tau$, and a second half kick. The half kick is

$$p\;\to\;p+\frac{\tau}{2}\,A_q^{T}F_s(A(q)),\qquad (A_q)_{ij}=\frac{\partial A_i}{\partial q_j}.$$

**1. Symplecticity.** If $V_s(A(q))$ is twice continuously differentiable, the step is symplectic.

**2. Filter.** For one coordinate with $V_f=\tfrac12 m\Omega^2q^2$ and $V_s=\tfrac12\kappa q^2$, the method replaces $\kappa$ by $\kappa\varphi^2$. With $\theta=\Omega\tau$ and $\operatorname{sinc}z=\sin z/z$,

$$\varphi_{\text{short}}=\operatorname{sinc}(\theta/2),\qquad \varphi_{\text{long}}=\operatorname{sinc}\theta .$$

The plain impulse method has $\varphi=1$.

**3. Gaps.** Let $\lambda=\kappa/(m\Omega^2)$ with $0<\lambda\le1$. The plain impulse method has an interval of exponential instability, a gap, just below every $\theta=n\pi$, $n=1,2,\dots$ The short average closes the gaps at even $n$ and leaves those at odd $n$. The long average closes all of them and is stable for every $\theta>0$.

## Smallest model: one Si–H stretch

A model of a hydrogen-terminated silicon surface is reduced to one bond. The silicon atom is fixed, and $q$ is the displacement of a hydrogen atom of mass 1.008 amu along the bond. The fast stretch has an assumed period of 16 fs. The slow force has an assumed stiffness $\kappa$ of 1.2 eV/Å$^2$ and vanishes at $q=0$. These inputs give $\lambda$ = 0.0745.

Two outer steps are compared, each just below a resonance:

- $\tau$ = 7.8 fs, where $\theta/\pi$ = 0.9750, below $n=1$;
- $\tau$ = 15.8 fs, where $\theta/\pi$ = 1.975, below $n=2$.

The proof below shows that the motion is governed by

$$B=\tfrac12\lambda\theta\varphi^2,\qquad C=\cos\theta-B\sin\theta .$$

With $x=n\pi-\theta$ and $0<x<\pi$, the step is exponentially unstable if and only if $\tan(x/2)<B$. Here $\tan(x/2)$ = 0.0393 for both steps. The last column is the largest eigenvalue modulus $\rho$ of the one-step matrix.

| $\tau$ (fs) | Method | $\varphi$ | $B$ | $C$ | $\rho$ |
|---|---|---|---|---|---|
| 7.8 | impulse | 1 | 0.114 | −1.00587 | 1.114 |
| 7.8 | short average | 0.652 | 0.0486 | −1.00073 | 1.039 |
| 7.8 | long average | 0.0256 | 7.48 × 10⁻⁵ | −0.996923 | 1 |
| 15.8 | impulse | 1 | 0.231 | 1.01505 | 1.189 |
| 15.8 | short average | 0.0127 | 3.70 × 10⁻⁵ | 0.996920 | 1 |
| 15.8 | long average | −0.0126 | 3.69 × 10⁻⁵ | 0.996920 | 1 |

The table agrees with statement 3. Near $n=1$ the short average lowers the growth per step but leaves the motion unstable, while the long average stabilises it. Near $n=2$ both averages stabilise it.

## Proof

### Symplecticity

By the chain rule, $-\nabla[V_s(A(q))]=A_q^{T}F_s(A(q))$. The half kick is therefore the flow of the potential $V_s(A(q))$ over $\tau/2$. Its Jacobian and the symplectic form are

$$D=\begin{pmatrix}1&0\\-\tfrac{\tau}{2}S&1\end{pmatrix},\qquad J=\begin{pmatrix}0&1\\-1&0\end{pmatrix},$$

where $S$ is the Hessian of $V_s(A(q))$ and the entries are blocks. Multiplication gives

$$D^{T}JD-J=\frac{\tau}{2}\begin{pmatrix}S^{T}-S&0\\0&0\end{pmatrix}.$$

This vanishes because a Hessian with continuous second derivatives is symmetric. The fast flow is Hamiltonian and hence symplectic, and so is the composition of the three maps.

The factor $A_q^{T}$ is needed, as two coordinates of unit mass show. Let $V_f=\tfrac12\Omega^2v^2$ and $V_s=g\,uv$. From rest, $u$ stays constant and $v$ oscillates, so $A(u,v)=(u,\varphi v)$. The forces with and without the factor are

$$A_q^{T}F_s(A)=-g\varphi\,(v,u),\qquad F_s(A)=-g\,(\varphi v,u).$$

The first has a symmetric Jacobian. For the second, with $-S$ now denoting the Jacobian of the force,

$$S^{T}-S=g(1-\varphi)\begin{pmatrix}0&1\\-1&0\end{pmatrix},$$

so without $A_q^{T}$ the kick is not symplectic when $g\neq0$ and $\varphi\ne1$.

### Filter function

In the one-coordinate model, $Q(t;q)=q\cos\Omega t$. Hence $A(q)=\varphi q$ with

$$\varphi=\frac{1}{2a}\int_{-a}^{a}\cos\Omega t\,dt=\frac{\sin\Omega a}{\Omega a}.$$

Setting $a=\tau/2$ and $a=\tau$ gives the two filters. The slow potential becomes $\tfrac12\kappa\varphi^2q^2$. One factor $\varphi$ comes from the argument of $F_s$ and the other from $A_q^{T}$.

### One-step matrix

In the variables $(q,\;p/(m\Omega))$ the half kick subtracts $Bq$ from the second variable, and the fast flow is a rotation by $\theta$. The step matrix is

$$M=\begin{pmatrix}C&\sin\theta\\-(1-B^2)\sin\theta-2B\cos\theta&C\end{pmatrix},\qquad \det M=1 .$$

Its eigenvalues are $C\pm\sqrt{C^2-1}$. If $|C|<1$, they are distinct and of modulus one, so the motion is bounded. If $|C|>1$, one eigenvector grows by the factor $\rho=|C|+\sqrt{C^2-1}$ per step.

### Gaps

Each $\theta>0$ that is no multiple of $\pi$ can be written as $\theta=n\pi-x$ with $n\ge1$ and $0<x<\pi$. Then $C=(-1)^n(\cos x+B\sin x)$. Since $B\ge0$, the bracket is greater than $-1$, and

$$1-\cos x-B\sin x=2\sin\tfrac x2\left(\sin\tfrac x2-B\cos\tfrac x2\right).$$

Thus $|C|>1$ if and only if $\tan(x/2)<B$. The three methods follow.

- **Impulse.** As $x\to0$, $B\to\lambda n\pi/2>0$ while $\tan(x/2)\to0$. There is a gap below every $n\pi$.
- **Short average, odd $n$.** Here $B=2\lambda\cos^2(x/2)/\theta$, which tends to $2\lambda/(n\pi)>0$ as $x\to0$. The gap remains.
- **Short average, even $n$.** Here $B/\tan(x/2)=\lambda\sin x/\theta$. Since $\sin x=|\sin\theta|<\theta$, this ratio is below $\lambda\le1$, so $|C|<1$.
- **Long average, every $n$.** Here $B/\tan(x/2)=\lambda\sin x\cos^2(x/2)/\theta<\lambda\le1$, so $|C|<1$.

At $\theta=n\pi$ itself,

$$M=(-1)^n\begin{pmatrix}1&0\\-2B&1\end{pmatrix}.$$

If $\varphi=0$, then $B=0$ and $M$ is plus or minus the identity, so the motion is bounded. If $\varphi\neq0$, the powers of $M$ grow linearly. The zeros of the filter thus remove both the gap and the linear growth at its edge. $\blacksquare$

### Width of the remaining gaps

At the lower edge of a gap, $\tan(x/2)=B$. As $\lambda\to0$ at fixed $n$, $B\to0$ and so $x\to0$. To first order in $\lambda$ the width is

$$x_n=n\pi\lambda\,\varphi(n\pi)^2 .$$

This gives $n\pi\lambda$ for the impulse method and $4\lambda/(n\pi)$ for the short average at odd $n$. At $n=1$ the short average multiplies the first-order width by $4/\pi^2$ = 0.405.